Ammonia binding to a magnesium precursor: the mean ligand number

A gaseous magnesium precursor M meets ammonia, L, in the feed line of a reactor for metal-organic vapour-phase epitaxy. It can bind one or two ammonia molecules reversibly:

M + L ⇌ ML, constant K1

ML + L ⇌ ML2, constant K2

The constants are stepwise, so K2 refers to the addition of the second ligand to ML. They are also macroscopic: each species is counted as a whole, without asking which binding position is occupied. Partial pressures measure the amounts, so K1 and K2 are positive and have the unit of an inverse pressure.

The gas is ideal and the two reactions have reached equilibrium at one temperature. Each complex contains one magnesium atom. No third ligand binds, no ligand is lost irreversibly, and, until part (f), nothing condenses. The symbol p denotes the partial pressure of free ammonia, that is, of the ammonia still unbound at equilibrium.

**(a) Find the fractions of M, ML and ML2, and the mean number n of ammonia molecules per magnesium atom, as functions of p.**

Square brackets denote partial pressures. The law of mass action for the two steps reads

K1 = [ML]/([M] p)

K2 = [ML2]/([ML] p)

The first equation gives [ML] = K1 p [M]. Inserting this in the second gives

[ML2] = K2 p [ML] = K1 K2 p² [M]

The total pressure of magnesium species is therefore

P_Mg = [M] + [ML] + [ML2] = [M] Z

Z = 1 + K1 p + K1 K2 p²

Dividing each partial pressure by P_Mg removes [M]:

f0 = 1/Z

f1 = K1 p/Z

f2 = K1 K2 p²/Z

The index is the number of bound ligands, and f0 + f1 + f2 = 1. Weighting each fraction with its ligand number gives

n = 0·f0 + 1·f1 + 2·f2 = (K1 p + 2 K1 K2 p²)/Z

The amount of magnesium has dropped out. At a given temperature, the free ammonia pressure alone fixes n. A carrier gas that does not react changes n only if it changes p, for instance by dilution. At low p, n tends to K1 p and goes to zero; at high p, ML2 dominates and n tends to two.

**(b) At which free ammonia pressure does the magnesium carry one ammonia molecule on average? Is there more than one such pressure?**

Set n = 1 and multiply by Z:

K1 p + 2 K1 K2 p² = 1 + K1 p + K1 K2 p²

The term K1 p stands on both sides and cancels. Subtracting K1 K2 p² from both sides leaves

K1 K2 p² = 1

A pressure is positive, so the positive root is the one required. Call it the midpoint pressure p_m:

p_m = 1/√(K1 K2)

The unit is right, since K1 K2 is an inverse pressure squared. The quadratic has one positive root, so there is one such pressure.

The cancellation has a simple reason. Using f0 + f1 + f2 = 1,

n − 1 = f1 + 2 f2 − (f0 + f1 + f2) = f2 − f0

A molecule ML already carries one ligand and cannot move the average away from one. The average equals one when the bare and the doubly bound species are equally abundant. Their ratio f2/f0 = K1 K2 p² contains just the product of the constants.

It is also useful to know how n varies. Each fraction has the form f_i = c_i pⁱ/Z, where c_i does not depend on p, so

ln f_i = ln c_i + i ln p − ln Z

Differentiating Z gives

d ln Z/d ln p = (K1 p + 2 K1 K2 p²)/Z = n

and therefore

df_i/d ln p = f_i (i − n)

Multiply by i and sum over the three species:

dn/d ln p = Σ i² f_i − n Σ i f_i = Σ i² f_i − n²

This is the variance of the ligand number. It is positive because all three species are present at any finite positive p. Thus n rises steadily from zero to two: below p_m it is less than one, above p_m greater than one.

The argument depends on the limit of two ligands. If a third could bind, with fraction f3, the same subtraction would give n − 1 = f2 + 2 f3 − f0. At K1 K2 p² = 1 the fractions f2 and f0 are still equal, so n would be 1 + 2 f3, and the true point n = 1 would lie at a lower pressure.

**(c) What does the gas contain at the midpoint? How does the answer depend on the ratio of K1 to K2?**

Introduce two dimensionless quantities:

x = p/p_m

s = √(K1/K2)

Then

K1 p = K1 x/√(K1 K2) = x √(K1/K2) = s x

K1 K2 p² = x²

so that Z = 1 + s x + x². At x = 1 this is 2 + s, and the fractions are

f0 = f2 = 1/(2 + s)

f1 = s/(2 + s)

The mean of one therefore does not say that every magnesium atom has one ligand. If the first binding is much the stronger, s is large and nearly all the magnesium is present as ML. If the second binding is much the stronger, s is small and nearly all the magnesium is present as M and ML2, in equal amounts.

An intermediate case is a molecule with two equal, independent sites, each with binding constant k. There are two ways to add the first ligand and one way to remove it, so K1 = 2k. There is one way to add the second and two ways to remove one of the pair, so K2 = k/2. Hence s = √4 = 2 and p_m = 1/k. Half the molecules are then ML at the midpoint, and a quarter each are M and ML2.

The equation df1/d ln p = f1 (1 − n) from part (b) adds a further property. The fraction of ML rises while n < 1 and falls when n > 1, so it is greatest at p_m. For small s this greatest value is itself small.

The slope at the midpoint follows from the variance. The deviations from the mean are −1, 0 and +1, so

dn/d ln p = f0 + f2 = 2/(2 + s) at p = p_m

A large s gives a flat step near n = 1; as s goes to zero, the slope tends to one. A measurement of p_m alone gives the product K1 K2. If the slope is known too, s = 2/slope − 2, and the constants separate:

K1 = s/p_m

K2 = 1/(s p_m)

Finally, replace x by 1/x and multiply numerator and denominator of each fraction by x². The fractions f0 and f2 change places, and f1 stays the same. Therefore

n(x) + n(1/x) = (f1 + 2 f2) + (f1 + 2 f0) = 2

On a logarithmic pressure axis the curve is symmetric about its midpoint, for any s.

**(d) The flow controller sets the total ammonia, not the free ammonia. How much must be supplied to reach the midpoint?**

Let P_tot be the pressure that all the ammonia would have if none were bound, at the same temperature and volume. Each magnesium atom holds n ammonia molecules on average, so

P_tot = p + n P_Mg

At the midpoint p = p_m and n = 1, hence

P_tot = p_m + P_Mg

Both terms on the right of the first equation rise with p, so each total corresponds to one free pressure. If the total were set to p_m, the free pressure would be lower than p_m and n would be less than one.

The correction is small when P_Mg is much less than p_m, as in a dilute dopant feed. It grows in proportion to P_Mg: for P_Mg = 1.7 p_m, the total must be 2.7 p_m. Both P_tot and P_Mg refer to the volume the gas has after binding. In a line at constant total pressure, binding contracts the gas. Inlet partial pressures of 2.7 p_m and 1.7 p_m then give a free pressure above p_m, by 4 % for the feed of part (e) at 300 K and 76 Torr total pressure. For a dilute feed this difference is negligible. Another species that binds ammonia would add its own term to the balance, but would not alter n as a function of free p.

**(e) How does the midpoint move with temperature? Work out the numbers for a model feed.**

Let p° be the standard pressure of 1 bar. For step j = 1, 2,

K_j = (1/p°) exp[−ΔG_j/(R T)]

ΔG_j = ΔH_j − T ΔS_j

Take ΔH_j and ΔS_j as independent of temperature, and denote their averages over the two steps by H = (ΔH1 + ΔH2)/2 and S = (ΔS1 + ΔS2)/2. The sum of the two free energies is 2H − 2TS, so

K1 K2 = (1/p°²) exp[−2(H − T S)/(R T)]

The inverse square root halves the exponent and reverses its sign:

p_m = p° exp[H/(R T) − S/R]

d ln p_m/dT = −H/(R T²)

Binding that releases heat has H < 0, and p_m then rises with temperature. To find the temperature T_m at which a given free pressure p is the midpoint, take the logarithm and multiply by R:

R ln(p/p°) = H/T_m − S

T_m = H/[S + R ln(p/p°)]

The denominator must have the same sign as H; otherwise there is no positive solution.

The model feed has round parameters: ΔH1 = −60 kJ/mol, ΔH2 = −50 kJ/mol, ΔS1 = −130 J/(mol K) and ΔS2 = −140 J/(mol K). The averages are H = −55 kJ/mol and S = −135 J/(mol K). At 300 K,

ΔG1 = −60 + 300·0.130 = −21.0 kJ/mol

ΔG2 = −50 + 300·0.140 = −8.0 kJ/mol

With p° = 750.06 Torr this gives

K1 = exp[21000/(300 R)]/750.06 = 6.043 Torr⁻¹

K2 = exp[8000/(300 R)]/750.06 = 0.03295 Torr⁻¹

where R is in J/(mol K). The product is 0.1991 Torr⁻², and

p_m = 1/√0.1991 = 2.24 Torr, or 299 Pa

The ratio parameter is s = √(6.043/0.03295) = 13.5. At the midpoint ML makes up 13.5/15.5 = 87 % of the magnesium, and M and ML2 make up 6.4 % each. The slope is 2/15.5 = 0.13. At one tenth of p_m, n is 0.58; at ten times p_m it is 1.42. These two values add to two, as the symmetry requires. A hundredfold change of pressure thus changes n by just 0.84, because s is large.

Let the free ammonia pressure in the feed be 50 Torr. At 300 K this lies well above p_m: 62 % of the magnesium is ML2, 38 % is ML, and n = 1.62. With the ammonia pressure held at 50 Torr, heating gives:

325 K: p_m = 12.2 Torr, n = 1.24

350 K: p_m = 52.3 Torr, n = 0.99

375 K: p_m = 184 Torr, n = 0.74

400 K: p_m = 555 Torr, n = 0.43

At 300 K, d ln p_m/dT = 0.0735 K⁻¹, so p_m rises by 7.6 % from 300 to 301 K. The temperature at which 50 Torr is the midpoint is

T_m = −55000/[−135 + R ln(50/750.06)] = 349 K, or 76 °C

Hence n exceeds one in the cooler part of this model line and falls below one in the part hotter than 349 K, provided that the gas equilibrates at each temperature.

**(f) Suppose that ML2 condenses on the wall. Does the midpoint survive?**

Let P_Mg now count all magnesium, with the condensed part expressed as the pressure it would have as a gas. Let the condensate be pure ML2 with saturation pressure r P_Mg. It appears when the uncondensed gas would have f2 > r.

The ratios among the gaseous species still follow from mass action at the free pressure p. The gas therefore keeps the fractions f0, f1 and f2, and its own mean is still one at p_m. What changes is the share g of magnesium left in the gas. Equilibrium with the condensate fixes the pressure of ML2:

g f2 P_Mg = r P_Mg

g = r/f2

The average N over gas and condensate together is

N = g n + 2(1 − g) = 2 − g(2 − n)

Since 2 − n = 2 f0 + f1, and since f0/f2 = 1/x² and f1/f2 = s/x,

N = 2 − r(2 f0 + f1)/f2 = 2 − r(2 + s x)/x²

Setting N = 1 and multiplying by x² gives

x² − r s x − 2r = 0

x = [r s + √(r² s² + 8r)]/2

The other root is negative. The solution holds if f2 > r at this x, so that condensate is present, and if M and ML stay below their own saturation pressures. In the gas over the condensate their pressures are 1/x² and s/x times the saturation pressure of ML2.

For a strong case, assume that at 300 K and p_m the uncondensed gas would hold ten times the saturation pressure of ML2. Then r = 0.0643/10 = 0.00643. For a total of 0.01 Torr of magnesium, this is a saturation pressure of 6.4·10⁻⁵ Torr. At p_m one tenth of the magnesium stays in the gas, and

N = 0.1·1 + 0.9·2 = 1.9

The overall average is one at x = 0.165, or 0.37 Torr. There f2 = x²/(1 + s x + x²) is about 0.008, which exceeds r, so condensate is present. The overall midpoint is lower than the gas midpoint by a factor of six. The factor depends on the assumed supersaturation: it is 1.8 for twofold and 25 for hundredfold. It also requires ML to be far more volatile than ML2, because at this x the pressure of ML is s/x = 82 times the saturation pressure of ML2. If the saturation pressure of ML were only ten times that of ML2, ML would condense instead and the overall midpoint would stay at p_m.

If ML were the condensing species instead, the condensate would have one ligand per magnesium atom. At p_m the gas also has an average of one, and so would the whole. The shift thus depends on which complex condenses, not merely on the amount lost.

**(g) Which other neglected effects matter, and how does the model compare with a real feed?**

The inputs in this part are rough assumptions, chosen to size each effect.

Ammonia uptake. With 0.01 Torr of magnesium, the total ammonia at the 300 K midpoint is 2.24 + 0.01 = 2.25 Torr. The uptake is 0.45 % of p_m.

Nonideality. For ammonia without a carrier gas, the logarithm of the fugacity coefficient is, to leading order in pressure, B p/(R T), where B is the second virial coefficient of ammonia. The fugacity coefficients of M and ML2 also enter the midpoint condition and may contribute a similar amount; they are left out here, as are the terms a carrier gas would add. Taking B = −300 cm³/mol, 50 Torr and 349 K, the effective pressure of ammonia falls by 0.07 %. This B is a generous value; a corresponding-states estimate at 349 K is about half as large.

Heat capacity. Suppose that each binding step changes the heat capacity by ΔC = 20 J/(mol K), and that the quoted enthalpies and entropies apply at T0 = 298.15 K. The enthalpy at temperature T′ then contains an extra ΔC(T′ − T0). Integrating the van 't Hoff equation gives the change in each ln K_j:

δ ln K = ∫ ΔC(T′ − T0)/(R T′²) dT′ = (ΔC/R)[ln(T/T0) − 1 + T0/T]

with the integral running from T0 to T. Both constants grow by the same factor, so p_m falls by that factor. At 349 K the fall is 2.8 %. The assumed ΔC is on the high side. For rigid rotors and harmonic vibrations with unchanged internal modes, six new vibrations add at most 6R, and the lost translation and rotation remove 4R, so ΔC cannot exceed 2R = 16.6 J/(mol K).

Binding rate. Take a collision diameter of 0.5 nm, molar masses of 154.5 and 17 g/mol, and let one collision in a thousand lead to binding. The collision area times the mean relative speed times 10⁻³ gives a rate constant of 5·10⁻¹³ cm³/s at 300 K. Use it for both binding steps and obtain the reverse rates from K1 and K2. Numerical diagonalization of the three linear rate equations at p_m gives a slowest relaxation time of 0.026 ms. This is short beside an assumed residence time of 1 s, so equilibrium is a sound assumption for these inputs.

Irreversible loss. A first-order reaction with prefactor 10¹³ s⁻¹ and barrier 120 kJ/mol would consume about 0.001 % of the magnesium complexes in 1 s at 349 K. The loss depends exponentially on the barrier and temperature, so this estimate does not extend to the hot growth zone. Even in the line, a barrier of 100 kJ/mol would give a loss of 1.1 % at 349 K and 58 % at 400 K.

Binding enthalpy. Suppose that both steps bind 5 kJ/mol more weakly, with the entropies unchanged. Then H rises by 5 kJ/mol, and at 300 K p_m is multiplied by

exp[5000/(300 R)] = 7.4

This factor, and the sixfold shift by condensation at the assumed tenfold supersaturation, are much larger than the corrections estimated above for the inputs first assumed there. The midpoint law itself is unaffected by an error in the enthalpies, but if both are uncertain by this amount in the same direction, a pressure predicted from them at 300 K is uncertain by a factor of about seven either way. An error of 10 J/(mol K) in both entropies, in the same direction, gives a further factor exp(10/R) = 3.3 at any temperature.

The real case in view is the growth of p-type gallium nitride, with magnesocene as the magnesium source and ammonia as the nitrogen source. The 50 Torr of ammonia is meant as a rough value for a low-pressure reactor; other reactors use considerably more. The 0.01 Torr of magnesium is a high value: the vapour pressure of magnesocene near room temperature is only a few hundredths of a torr, and dilution by the carrier gas usually brings its partial pressure in the reactor far below that. The ammonia uptake is then smaller still, and the saturation pressure that corresponds to the same tenfold supersaturation falls in proportion. The binding energies and entropies are model values, not data for magnesocene. The range of 300 to 400 K represents feed lines and inlets, whereas the growing surface is near 1300 K, far outside the range treated. A real line can break the assumptions of a uniform temperature and of a clean wall. In this model, going from 300 to 400 K raises p_m from 2.2 to 555 Torr, about 250-fold, and the assumed condensation of ML2 alone lowers the overall midpoint sixfold. The value of n in the gas therefore cannot by itself tell whether magnesium reaches the surface. Whether magnesium condenses on the way depends also on its total pressure, on the saturation pressures of the magnesium species and on the wall temperature.
